# Lowest-order Fröhlich shift of a band edge in anisotropic polar crystals: test program

```python
# Generalised Froehlich zero-point shift of a non-degenerate band minimum (Hartree a.u.):
#   dE = -(4 pi/(sqrt2 vol)) sum_j < sqrt(m) w_j^(-3/2) (qhat.p_j/eps_inf)^2 >,
# <.> = average over directions qhat, 1/m = qhat.minv.qhat, eps = qhat.eps.qhat,
# w_j, p_j = frequency and mode polarity of optical mode j for q->0 along qhat,
# vol = cell volume, D0 = analytic dynamical matrix, Zt[(k,b),a] = Z*_{k,ab}/sqrt(M_k).
# Cubic crystal with one polar mode, spheroidal valley (ml, mt): dE = -alpha w,
#   alpha = <sqrt m>(1/eps_inf-1/eps_0)/sqrt(2w), <sqrt m> = sqrt(mt) asin(e)/e, e^2=1-mt/ml.
# Coaxial uniaxial eps (ep, ea): <sqrt m/eps> = sqrt(mt)/ep atan(sqrt(c ml/mt))/sqrt(c),
#   c = ea/ep - mt/ml.
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.constants import physical_constants as pc, m_e, atomic_mass
pi = np.pi
meV = pc['Hartree energy in eV'][0]*1e3
rng = np.random.default_rng(7)
def close(a, b, tol):
    assert abs(a-b) <= tol*abs(b), (a, b)
form = lambda T, v: np.einsum('...a,ab,...b->...', v, T, v)

# anisotropic Poisson equation solved symbolically for a polarisation wave
r = sp.symbols('x y z', real=True); qs = sp.symbols('q1:4', real=True)
Ps = sp.symbols('P1:4'); C = sp.Symbol('C'); es = sp.symbols('e1:7', real=True)
E3 = sp.Matrix([[es[0], es[3], es[4]], [es[3], es[1], es[5]], [es[4], es[5], es[2]]])
wave = sp.exp(sp.I*sum(a*b for a, b in zip(qs, r)))
Dv = -E3*sp.Matrix([sp.diff(C*wave, x) for x in r]) + 4*sp.pi*sp.Matrix(Ps)*wave
sol = sp.solve(sp.expand(sum(sp.diff(Dv[i], r[i]) for i in range(3))/wave), C)[0]
qv = sp.Matrix(qs)
assert sp.simplify(sol + 4*sp.pi*sp.I*qv.dot(sp.Matrix(Ps))/(qv.T*E3*qv)[0]) == 0

# radial and frequency integrals
close(float(mp.quad(lambda q: 1/(1.7+q*q/0.6), [0, 1, mp.inf])), pi/2*np.sqrt(0.6/1.7), 1e-10)
close(float(mp.quad(lambda n: n**-0.5/(1.7**2+n*n), [0, 1, mp.inf])), pi/np.sqrt(2)/1.7**1.5, 1e-7)

# second-order sum against diagonalisation with up to two phonons (w = 1)
pts = [np.array([i, j, k], float) for i in (-1, 0, 1) for j in (-1, 0, 1)
       for k in (-1, 0, 1) if (i, j, k) != (0, 0, 0)]
band = lambda n: 0.25*((n[0]**2+n[1]**2)/0.4 + n[2]**2/2.0)
g = [0.2/np.linalg.norm(n) for n in pts]; nq = len(pts)
pairs = [(a, b) for a in range(nq) for b in range(a, nq)]
H0 = np.diag([0.0]+[1+band(n) for n in pts]+[2+band(pts[a]+pts[b]) for a, b in pairs])
V = np.zeros_like(H0); V[0, 1:nq+1] = g
for s, (a, b) in enumerate(pairs):
    if a == b:
        V[1+a, 1+nq+s] = np.sqrt(2)*g[a]
    else:
        V[1+a, 1+nq+s] = g[b]; V[1+b, 1+nq+s] = g[a]
V = V+V.T
f = lambda lam: np.linalg.eigvalsh(H0+lam*V)[0]/lam**2
E2 = -sum(g[a]**2/(1+band(pts[a])) for a in range(nq))
close(f(0.04), E2, 1e-3); close((4*f(0.02)-f(0.04))/3, E2, 1e-6)

def modes(M, qh):
    z = qh @ M['Zt'].T; e = form(M['eps'], qh)
    D = M['D0'][None] + 4*pi/M['vol']*z[:, :, None]*z[:, None, :]/e[:, None, None]
    w2, U = np.linalg.eigh(D); n = M['nac']
    return np.sqrt(w2[:, n:]), np.einsum('kn,knj->kj', z, U[:, :, n:]), e
def eps_lattice(M, s2):   # ionic part of the dielectric tensor at frequency^2 = -s2
    K = M['D0'] + 10*np.trace(M['D0'])*M['Pac'] + s2*np.eye(len(M['D0']))
    return 4*pi/M['vol']*M['Zt'].T @ np.linalg.solve(K, M['Zt'])
mu, wm = np.polynomial.legendre.leggauss(60); ph = 2*pi*(np.arange(120)+0.5)/120
st = np.sqrt(1-mu**2)
dirs = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)),
                 np.outer(mu, np.ones(120))], -1).reshape(-1, 3)
wt = np.repeat(wm/240, 120)
def shift_angular(M):     # derived formula, resolved by mode (ascending frequency)
    w, qp, e = modes(M, dirs); sm = form(M['minv'], dirs)**-0.5
    return -4*pi/(np.sqrt(2)*M['vol'])*((wt*sm/e**2) @ (qp**2*w**-1.5))
def shift_cartesian(M, h=0.4, n=40):   # second-order sum on a logarithmic Cartesian grid
    q0 = np.sqrt(2*np.sqrt(np.trace(M['D0'])/len(M['D0']))*3/np.trace(M['minv']))
    i, j, k = np.meshgrid(*[np.arange(-n, n+1)]*3, indexing='ij')
    d = np.exp(h*np.arange(-2*n, 2*n+1)); L = 4*n+1
    idx = (i-k+2*n)*L + (j-k+2*n); total = 0.0
    for sx in (1, -1):
        for sy in (1, -1):
            X, Y = np.meshgrid(sx*d, sy*d, indexing='ij')
            u = np.stack([X, Y, np.ones_like(X)], -1).reshape(-1, 3)
            w, qp, _ = modes(M, u/np.linalg.norm(u, axis=1)[:, None])
            q = q0*np.stack([sx*np.exp(h*i), sy*np.exp(h*j), np.exp(h*k)], -1)
            kin = form(M['minv'], q)/2
            pre = np.abs(q.prod(-1))*h**3*(q**2).sum(-1)/form(M['eps'], q)**2
            for m in range(w.shape[1]):
                wj = w[:, m][idx]
                total += (pre*qp[:, m][idx]**2/(2*wj*(wj+kin))).sum()
    return -2*total*(4*pi/M['vol'])**2*M['vol']/(2*pi)**3
def shift_imag(M, h=0.25):   # no directional phonons, only eps(i nu)
    w0 = np.sqrt(np.trace(M['D0'])/len(M['D0'])); e = form(M['eps'], dirs)
    sm = form(M['minv'], dirs)**-0.5; tot = 0.0
    for s in np.arange(-70, 30, h):
        nu = w0*np.exp(s); de = form(eps_lattice(M, nu*nu), dirs)
        tot += h*np.sqrt(nu)*np.sum(wt*sm*de/(e*(e+de)))
    return -tot/pi

# triclinic three-atom model with six optical modes
mass = np.repeat(np.array([16., 24., 40.])*atomic_mass/m_e, 3)
T = np.tile(np.eye(3), (3, 1)); P = np.eye(9)-T@T.T/3
B = rng.normal(size=(9, 9))/4; Phi = P@(0.05*(np.eye(9)+B@B.T))@P
Z = np.array([2., 1., -3.])[:, None, None]*np.eye(3)+0.3*rng.normal(size=(3, 3, 3))
Z -= Z.mean(0)
Tm = T*np.sqrt(mass)[:, None]; Tm /= np.linalg.norm(Tm, axis=0)
tri = dict(D0=Phi/np.sqrt(np.outer(mass, mass)), vol=400., nac=3, Pac=Tm@Tm.T,
           Zt=np.vstack([Z[k].T for k in range(3)])/np.sqrt(mass)[:, None],
           eps=np.array([[4, .5, -.3], [.5, 5, .6], [-.3, .6, 7.]]),
           minv=np.linalg.inv(np.array([[.3, .05, .1], [.05, .5, -.1], [.1, -.1, 1.2]])))
assert np.abs(Tm.T@tri['Zt']).max() < 1e-12*np.abs(tri['Zt']).max()
w, qp, e = modes(tri, dirs)
for wj in w[1234]:        # directional modes are zeros of eps(qhat, w)
    assert abs(e[1234]+form(eps_lattice(tri, -wj*wj), dirs[1234])) < 1e-6*e[1234]
e0 = e+form(eps_lattice(tri, 0.0), dirs)
g2 = (4*pi/tri['vol'])**2*qp**2/(2*w*e[:, None]**2)      # N q^2 |g|^2
assert np.allclose(tri['vol']*(g2/w).sum(1), 2*pi*(1/e-1/e0), rtol=1e-9, atol=0)
tri_a, tri_c, tri_i = shift_angular(tri).sum(), shift_cartesian(tri), shift_imag(tri)
close(tri_c, tri_a, 1e-4); close(tri_i, tri_a, 1e-8)
base = np.sum(wt*form(tri['minv'], dirs)**-0.5*(1/e-1/e0))
assert np.sqrt(w.min()/2)*base < -tri_a < np.sqrt(w.max()/2)*base

# mass average: Carlson form and bounds
xs = np.linalg.eigvalsh(tri['minv'])
rf = 0.5*mp.quad(lambda t: ((t+xs[0])*(t+xs[1])*(t+xs[2]))**-0.5, [0, 1, 10, mp.inf])
close(float(rf), np.sum(wt*form(tri['minv'], dirs)**-0.5), 1e-7)
for _ in range(30):
    ms = np.exp(rng.uniform(-1.2, 1.2, 3)); av = np.sum(wt*form(np.diag(1/ms), dirs)**-0.5)
    assert np.sqrt(3/np.sum(1/ms)) < av < ms.prod()**(1/6)
def sqrt_mass(mt, ml):
    if ml > mt:
        x = np.sqrt(1-mt/ml); return np.sqrt(mt)*np.arcsin(x)/x
    x = np.sqrt(mt/ml-1); return np.sqrt(mt)*np.arcsinh(x)/x
def avg(mt, ml, ep, ea):
    c = ea/ep-mt/ml; t = np.sqrt(ml/mt)
    if abs(c) < 1e-12: return np.sqrt(ml)/ep
    x = np.sqrt(abs(c))
    return np.sqrt(mt)/ep*(np.arctan(x*t) if c > 0 else np.arctanh(x*t))/x
def avg_quad(mt, ml, ep, ea):
    return quad(lambda u: (u*u/ml+(1-u*u)/mt)**-0.5/(ep*(1-u*u)+ea*u*u), 0, 1,
                epsabs=0, epsrel=1e-11)[0]
for a in [(.2, 1, 5, 7), (1, .2, 5, 7), (.2, 1, 9, 1), (1, .5, 3, 6), (.4, .4, 2, 8)]:
    close(avg(*a), avg_quad(*a), 1e-9)
for mt_, ml_ in [(.2, 1.), (1., .2), (.05, 3.), (3., .05)]:
    close(sqrt_mass(mt_, ml_), avg_quad(mt_, ml_, 1, 1), 1e-9)
close(avg_quad(1, 1/0.99, 1, 1), 1+0.01/6+3e-4/40, 1e-7)
close(float(mp.elliprf(5, 5, 5e-10)), pi/2*np.sqrt(.2), 1e-5)
close(float(mp.elliprf(5e-8, 5e-8, 5)), np.sqrt(.2)*np.log(2e4), 1e-6)

def uniaxial(ei, es0, wL, mt, ml, vol):
    ei3 = np.array([ei[0], ei[0], ei[1]], float); e03 = np.array([es0[0], es0[0], es0[1]], float)
    wT2 = wL**2*ei3/e03; p2 = vol*wT2*(e03-ei3)/(4*pi)
    return dict(D0=np.diag(wT2), Zt=np.diag(np.sqrt(p2)), eps=np.diag(ei3), vol=vol, nac=0,
                Pac=np.zeros((3, 3)), minv=np.diag([1/mt, 1/mt, 1/ml]), p2=p2)
one_freq = lambda ei, e0_, wL, mt, ml: -np.sqrt(wL/2)*(avg(mt, ml, *ei)-avg(mt, ml, *e0_))
# eps_0 proportional to eps_inf, oblate valley: one-frequency form is exact
close(shift_cartesian(uniaxial((5, 7), (9, 12.6), 0.002, 1., .2, 300.)),
      one_freq((5, 7), (9, 12.6), 0.002, 1., .2), 1e-5)

# example A: cubic crystal, prolate valley
ml, mt, wL, vol, ei, e0c = 1.0, 0.2, 0.002, 300.0, 6.0, 10.0
A = uniaxial((ei, ei), (e0c, e0c), wL, mt, ml, vol)
inv_star = 1/ei-1/e0c; ecc = np.sqrt(1-mt/ml); sm = sqrt_mass(mt, ml)
alpha = sm*inv_star/np.sqrt(2*wL); EA = -alpha*wL; EAc = shift_cartesian(A)
close(EAc, EA, 1e-5); close(shift_angular(A).sum(), EA, 1e-9)
mc, md = 3/(2/mt+1/ml), (ml*mt*mt)**(1/3)
qc = (6*pi**2/vol)**(1/3)
def kept_dir(u):
    m = 1/(u*u/ml+(1-u*u)/mt); return np.sqrt(m)*2/pi*np.arctan(qc/np.sqrt(2*m*wL))
kept = quad(kept_dir, 0, 1, epsabs=0, epsrel=1e-10)[0]/sm
def slab(zz):             # rho^2 = z^2 (exp(y)-1)
    return quad(lambda y: 1/(wL+zz*zz/(2*ml)+zz*zz*np.expm1(y)/(2*mt)), 0,
                2*np.log(qc/zz), epsabs=0, epsrel=1e-9, limit=200)[0]
cyl = 2*pi*quad(slab, 0, qc, points=[0.01, 0.06], epsabs=0, epsrel=1e-7, limit=200)[0]
EAcut = -vol/(2*pi)**3*(4*pi/vol)**2*A['p2'][0]/(2*wL*ei**2)*cyl
close(EAcut, kept*EA, 1e-5)

# example B: uniaxial crystal, equal axial LO frequencies
eiB, e0B = (5., 7.), (9., 10.)
Bm = uniaxial(eiB, e0B, wL, mt, ml, vol); wB = modes(Bm, dirs)[0]
wT = np.sqrt(np.diag(Bm['D0']))
assert np.abs(wB[:, 2]/wL-1).max() < 1e-10
assert wB[:, :2].min() > wT[0]*(1-1e-10) and wB[:, :2].max() < wT[2]*(1+1e-10)
parts = shift_angular(Bm); EB = parts.sum(); EBc = shift_cartesian(Bm)
close(EBc, EB, 1e-5); close(shift_imag(Bm), EB, 1e-8)
EB1 = one_freq(eiB, e0B, wL, mt, ml)
assert -EB1*np.sqrt(wT[0]/wL) < -EB < -EB1*(1-1e-6)
star_av = avg(1, 1, *eiB)-avg(1, 1, *e0B); EBf = -np.sqrt(wL/2)*sm*star_av
assert EBf/EB1 > 1.01     # heavy direction is the weakly coupled one

def show(label, v, unit=''):
    print(f"{label} = {v:.6g} {unit}".rstrip())
show('Hartree', meV, 'meV')
show('triclinic test dE angular', tri_a, 'Ha'); show('triclinic test dE Cartesian', tri_c, 'Ha')
show('triclinic test dE imaginary frequency', tri_i, 'Ha')
show('m_l', ml, 'm_e'); show('m_t', mt, 'm_e'); show('w_LO', wL, 'Ha'); show('vol', vol, 'bohr^3')
show('A eps_inf', ei); show('A eps_0', e0c); show('A 1/eps*', inv_star)
show('A w_TO', np.sqrt(A['D0'][0, 0]), 'Ha'); show('A p^2', A['p2'][0], 'e^2/m_e')
show('e', ecc); show('arcsin e', np.arcsin(ecc), 'rad'); show('arcsin(e)/e', np.arcsin(ecc)/ecc)
show('sqrt(m_t)', np.sqrt(mt), 'm_e^1/2'); show('<sqrt m>', sm, 'm_e^1/2')
show('<sqrt m>^2', sm*sm, 'm_e'); show('m_cond', mc, 'm_e'); show('m_dos', md, 'm_e')
show('sqrt(2 w_LO)', np.sqrt(2*wL), 'Ha^1/2'); show('A alpha', alpha)
show('A dE closed form', EA, 'Ha'); show('A dE closed form', EA*meV, 'meV')
show('A dE Cartesian', EAc, 'Ha')
show('A alpha with m_cond', inv_star*np.sqrt(mc/(2*wL)))
show('A alpha with m_dos', inv_star*np.sqrt(md/(2*wL)))
show('A alpha for m_l -> infinity', inv_star*pi/2*np.sqrt(mt/(2*wL)))
show('q_c (Debye sphere)', qc, '1/bohr'); show('sqrt(2 m_l w_LO)', np.sqrt(2*ml*wL), '1/bohr')
show('sqrt(2 m_t w_LO)', np.sqrt(2*mt*wL), '1/bohr')
show('A fraction kept inside q_c', kept); show('A dE inside q_c', EAcut, 'Ha')
show('B eps_inf perp', eiB[0]); show('B eps_inf par', eiB[1])
show('B eps_0 perp', e0B[0]); show('B eps_0 par', e0B[1])
show('B w_TO perp', wT[0], 'Ha'); show('B w_TO par', wT[2], 'Ha')
show('B p^2 perp', Bm['p2'][0], 'e^2/m_e'); show('B p^2 par', Bm['p2'][2], 'e^2/m_e')
show('B c for eps_inf', eiB[1]/eiB[0]-mt/ml); show('B c for eps_0', e0B[1]/e0B[0]-mt/ml)
show('B <sqrt m/eps_inf>', avg(mt, ml, *eiB), 'm_e^1/2')
show('B <sqrt m/eps_0>', avg(mt, ml, *e0B), 'm_e^1/2')
show('B dE LO mode', parts[2], 'Ha'); show('B dE quasi-TO mode', parts[:2].sum(), 'Ha')
show('B dE full', EB, 'Ha'); show('B dE full', EB*meV, 'meV'); show('B dE Cartesian', EBc, 'Ha')
show('B dE one frequency', EB1, 'Ha'); show('B dE one frequency', EB1*meV, 'meV')
show('B one frequency/full - 1', 100*(EB1/EB-1), '%')
show('B <1/eps*>', star_av); show('B dE factorised', EBf, 'Ha')
show('B factorised/one frequency - 1', 100*(EBf/EB1-1), '%')
print('all good')
```

Running it gives:

```
Hartree = 27211.4 meV
triclinic test dE angular = -0.00205716 Ha
triclinic test dE Cartesian = -0.00205715 Ha
triclinic test dE imaginary frequency = -0.00205716 Ha
m_l = 1 m_e
m_t = 0.2 m_e
w_LO = 0.002 Ha
vol = 300 bohr^3
A eps_inf = 6
A eps_0 = 10
A 1/eps* = 0.0666667
A w_TO = 0.00154919 Ha
A p^2 = 0.000229183 e^2/m_e
e = 0.894427
arcsin e = 1.10715 rad
arcsin(e)/e = 1.23783
sqrt(m_t) = 0.447214 m_e^1/2
<sqrt m> = 0.553574 m_e^1/2
<sqrt m>^2 = 0.306445 m_e
m_cond = 0.272727 m_e
m_dos = 0.341995 m_e
sqrt(2 w_LO) = 0.0632456 Ha^1/2
A alpha = 0.583519
A dE closed form = -0.00116704 Ha
A dE closed form = -31.7567 meV
A dE Cartesian = -0.00116703 Ha
A alpha with m_cond = 0.550482
A alpha with m_dos = 0.616437
A alpha for m_l -> infinity = 0.74048
q_c (Debye sphere) = 0.582251 1/bohr
sqrt(2 m_l w_LO) = 0.0632456 1/bohr
sqrt(2 m_t w_LO) = 0.0282843 1/bohr
A fraction kept inside q_c = 0.95974
A dE inside q_c = -0.00112005 Ha
B eps_inf perp = 5
B eps_inf par = 7
B eps_0 perp = 9
B eps_0 par = 10
B w_TO perp = 0.00149071 Ha
B w_TO par = 0.00167332 Ha
B p^2 perp = 0.000212207 e^2/m_e
B p^2 par = 0.000200535 e^2/m_e
B c for eps_inf = 1.2
B c for eps_0 = 0.911111
B <sqrt m/eps_inf> = 0.0966078 m_e^1/2
B <sqrt m/eps_0> = 0.0589633 m_e^1/2
B dE LO mode = -0.00115247 Ha
B dE quasi-TO mode = -3.38488e-05 Ha
B dE full = -0.00118632 Ha
B dE full = -32.2813 meV
B dE Cartesian = -0.00118631 Ha
B dE one frequency = -0.00119043 Ha
B dE one frequency = -32.3931 meV
B one frequency/full - 1 = 0.346411 %
B <1/eps*> = 0.0710841
B dE factorised = -0.00124437 Ha
B factorised/one frequency - 1 = 4.53126 %
all good
```
